# Silica's vibrational density from velocity correlations and the dynamical matrix: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for classical motion about a stable minimum, the mass-weighted
velocity correlation C(t) = sum_i m_i <v_i(t).v_i(0)> tends, as T -> 0, to
kT * sum_k cos(omega_k t), where omega_k^2 are the nonzero eigenvalues of the
dynamical matrix. Its cosine transform is the vibrational density of states.
Model: alpha-cristobalite silica, bond and angle springs, fixed periodic cell.
Internal units: eV, angstrom, fs; mass in eV fs^2 / angstrom^2.
Symbols: omega = true harmonic frequency, Omega = frequency of the Verlet motion,
sigma = Gaussian broadening, U = orthonormal launch directions without translation.
"""
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid

KB = const.k / const.e                         # eV/K
HBAR = const.hbar / const.e * 1e15             # eV fs
MEV = 1000 * HBAR                              # meV per (rad/fs)
MASS_UNIT = const.atomic_mass * 1e10 / const.e
MASS_SI, MASS_O = 28.09, 16.00                 # u
CELL = np.array([5.0, 5.0, 6.9])               # angstrom, rough
SI_U = 0.30                                    # rough fractional coordinate
O_XYZ = (0.24, 0.10, 0.18)                     # rough fractional coordinates
K_BOND, K_OSIO, K_SIOSI = 25.0, 6.0, 3.0       # eV/A^2, eV, eV: rough


def build_network(reps):
    """Bond vectors and connectivity of a reps x reps x reps supercell."""
    u = SI_U
    x, y, z = O_XYZ
    si = np.array([[u, u, 0], [-u, -u, .5], [.5-u, .5+u, .25], [.5+u, .5-u, .75]])
    ox = np.array([[x, y, z], [-x, -y, z+.5], [.5-y, .5+x, z+.25],
                   [.5+y, .5-x, z+.75], [.5-x, .5+y, .25-z],
                   [.5+x, .5-y, .75-z], [y, x, -z], [-y, -x, .5-z]])
    shifts = np.array(list(product(range(reps), repeat=3)))
    si = ((si % 1)[None] + shifts[:, None]).reshape(-1, 3) * CELL
    ox = ((ox % 1)[None] + shifts[:, None]).reshape(-1, 3) * CELL
    images = np.array(list(product((-1, 0, 1), repeat=3))) * CELL * reps
    sep = ox[None, :, None] - si[:, None, None] + images
    i, j, k = np.nonzero(np.linalg.norm(sep, axis=-1) < 2.0)
    assert np.all(np.bincount(i, minlength=len(si)) == 4)
    assert np.all(np.bincount(j, minlength=len(ox)) == 2)
    nb, natom = len(i), len(si) + len(ox)
    incidence = np.zeros((natom, nb))
    incidence[i, np.arange(nb)] = -1
    incidence[len(si) + j, np.arange(nb)] = 1
    same_si = i[:, None] == i[None]
    same_o = j[:, None] == j[None]
    first, second = np.nonzero(np.triu(same_si | same_o, 1))
    na = len(first)
    s1, s2 = np.zeros((nb, na)), np.zeros((nb, na))
    s1[first, np.arange(na)] = 1
    s2[second, np.arange(na)] = 1
    bonds = sep[i, j, k].T.copy()
    r0 = np.linalg.norm(bonds, axis=0)
    unit = bonds / r0
    at_si = same_si[first, second]
    return SimpleNamespace(
        natom=natom, bonds=bonds, r0=r0, inc=incidence, inc_t=incidence.T.copy(),
        s1=s1, s2=s2, s1t=s1.T.copy(), s2t=s2.T.copy(), s12t=(s1+s2).T.copy(),
        c0=np.sum(unit[:, first] * unit[:, second], axis=0), at_si=at_si,
        kang=np.where(at_si, K_OSIO, K_SIOSI),
        mass=np.r_[np.full(len(si), MASS_SI), np.full(len(ox), MASS_O)] * MASS_UNIT)


def energy_gradient(net, disp):
    """Energy and gradient for displacements of shape (3, replicas, atoms)."""
    d = net.bonds[:, None, :] + disp @ net.inc
    r = np.sqrt(d[0]**2 + d[1]**2 + d[2]**2)
    n = d / r
    n1, n2 = n @ net.s1, n @ net.s2
    cosine = n1[0]*n2[0] + n1[1]*n2[1] + n1[2]*n2[2]
    stretch, bend = r - net.r0, cosine - net.c0
    p = net.kang * bend
    energy = 0.5*K_BOND*np.sum(stretch**2, axis=1) + 0.5*np.sum(p*bend, axis=1)
    grad_bond = (K_BOND*stretch)*n + ((p*n2) @ net.s1t + (p*n1) @ net.s2t
                                      - ((p*cosine) @ net.s12t)*n) / r
    return energy, grad_bond @ net.inc_t


def dynamical_matrix(net, step=2e-5):
    """Mass-weighted second derivatives by central differences of the gradient."""
    n3 = 3 * net.natom
    moves = (step*np.eye(n3)).reshape(n3, 3, net.natom).transpose(1, 0, 2)
    gp = energy_gradient(net, moves)[1]
    gm = energy_gradient(net, -moves)[1]
    hess = ((gp - gm) / (2*step)).transpose(1, 0, 2).reshape(n3, n3)
    root = np.sqrt(np.tile(net.mass, 3))
    return 0.5*(hess + hess.T) / np.outer(root, root)


rng = np.random.default_rng(7)
net = build_network(1)
N = net.natom
M = 3*N - 3

# Gradient against energy differences, away from the minimum
trial = 0.1 * rng.standard_normal((3, 1, N))
direction = rng.standard_normal((3, 1, N))
eps = 1e-5
slope = (energy_gradient(net, trial + eps*direction)[0][0]
         - energy_gradient(net, trial - eps*direction)[0][0]) / (2*eps)
slope_formula = np.sum(energy_gradient(net, trial)[1] * direction)
assert abs(slope - slope_formula) < 1e-6 * max(1, abs(slope))

# Harmonic frequencies
D = dynamical_matrix(net)
eigenvalues, vectors = np.linalg.eigh(D)
assert np.max(np.abs(eigenvalues[:3])) < 1e-9
omega = np.sqrt(eigenvalues[3:])
vectors = vectors[:, 3:]
levels = MEV * omega
assert levels[0] > 0.5                         # stable, only translations are free

# Launch directions: orthonormal, free of translation, chosen without using D
root_mass = np.sqrt(net.mass)
translations = np.kron(np.eye(3), root_mass[:, None])
U = np.linalg.qr(np.hstack([translations, rng.standard_normal((3*N, M))]))[0][:, 3:]
launch = U.T.reshape(M, 3, N).transpose(1, 0, 2)
launch = np.concatenate([launch, -launch], axis=1)
temperatures = np.array([0.01, 0.04, 600.0])   # K at launch
v = np.concatenate([np.sqrt(M*KB*T)*launch for T in temperatures], axis=1) / root_mass

# Velocity Verlet for all launches together
dt = 1.0                                       # fs
sigma = 0.5                                    # meV
steps = int(np.ceil(5 * MEV / sigma / dt))
group = 2 * M
weighted_start = v * net.mass
corr = np.empty((steps+1, 3*group))
hot_kinetic = np.empty(steps+1)
single = np.empty((steps+1, 3, N))
disp = np.zeros_like(v)
potential, grad = energy_gradient(net, disp)
inverse_mass = 1 / net.mass
for n in range(steps+1):
    corr[n] = np.einsum('xrn,xrn->r', weighted_start, v)
    hot = v[:, 2*group:]
    hot_kinetic[n] = 0.5*np.einsum('xrn,xrn,n->', hot, hot, net.mass) / group
    single[n] = v[:, 0] * root_mass
    if n < steps:
        v = v - (0.5*dt)*grad*inverse_mass
        disp = disp + dt*v
        potential, grad = energy_gradient(net, disp)
        v = v - (0.5*dt)*grad*inverse_mass
corr = corr.reshape(steps+1, 3, group).mean(axis=2) / (M*KB*temperatures)
energy_error = (hot_kinetic[-1] + potential[2*group:].mean()) / hot_kinetic[0] - 1
assert abs(energy_error) < 0.02                # Verlet energy ripple is (omega dt)^2/8
settled_T = 2*hot_kinetic[steps//2:].mean() / (M*KB)

# Correlation function against the dynamical matrix
time = dt * np.arange(steps+1)
Omega = 2/dt * np.arcsin(omega*dt/2)
harmonic = np.cos(np.outer(time, Omega)).mean(axis=1)
uncorrected = np.cos(np.outer(time, omega)).mean(axis=1)
deviation = np.max(np.abs(corr[:, :2] - harmonic[:, None]), axis=0)
rms = np.sqrt(np.mean((corr[:, :2] - harmonic[:, None])**2, axis=0))
deviation_uncorrected = np.max(np.abs(corr[:, 0] - uncorrected))
assert deviation[0] < 5e-3
assert deviation_uncorrected > 20*deviation[0]
assert 3.5 < rms[1]/rms[0] < 4.5               # error linear in temperature

# Density of states on the true-frequency axis
energy = np.arange(0, levels[-1] + 12, 0.1)    # meV
grid_Omega = 2/dt * np.arcsin(energy/MEV*dt/2)
cosines = np.cos(np.outer(grid_Omega, time))
jacobian = 1/np.cos(grid_Omega*dt/2)


def density(c, width):
    window = np.exp(-0.5*(width/MEV*time)**2)
    window[0] *= 0.5
    return 2/np.pi * M * dt * (cosines @ (c*window)) * jacobian / MEV


g_md = density(corr[:, 0], sigma)
g_dm = sum(np.exp(-0.5*((energy - s*e)/sigma)**2) for e in levels for s in (1, -1))
g_dm = g_dm / (sigma*np.sqrt(2*np.pi))
curve_error = np.max(np.abs(g_md - g_dm)) / g_dm.max()
area = trapezoid(g_md, energy)
# The axis map changes the Gaussian width by about (omega dt)^2/8, hence 1.5 percent
assert curve_error < 0.015
assert abs(area/M - 1) < 2e-3

# Positions of isolated peaks, read from the velocity spectrum
distinct = levels[np.r_[True, np.diff(levels) > 1e-3]]
peak_pairs = []
for e in distinct:
    others = distinct[distinct != e]
    if np.min(np.abs(others - e)) > 5*sigma and e > 5*sigma:
        near = np.nonzero(np.abs(energy - e) < 2*sigma)[0]
        top = near[np.argmax(g_md[near])]
        a, b, c = np.log(g_md[top-1:top+2])
        peak_pairs.append((energy[top] + 0.1*0.5*(a-c)/(a-2*b+c), e))
peak_pairs = np.array(peak_pairs)
assert len(peak_pairs) >= 1
peak_error = np.max(np.abs(peak_pairs[:, 0] - peak_pairs[:, 1]))
assert peak_error < 0.02

# One trajectory: its time average carries its own mode energies
lags = np.arange(0, 801, 4)
flat = single.reshape(steps+1, -1)
origins = steps + 1 - lags[-1]
averaged = np.array([np.sum(flat[:origins]*flat[l:l+origins]) for l in lags]) / origins
averaged /= 0.5*np.sum(flat[0]**2)
share = (vectors.T @ flat[0])**2
share /= share.sum()
lag_cos = np.cos(np.outer(lags*dt, Omega))
rms_own = np.sqrt(np.mean((averaged - lag_cos @ share)**2))
rms_equal = np.sqrt(np.mean((averaged - lag_cos.mean(axis=1))**2))
assert rms_own < 0.03 and rms_equal > 3*rms_own

# Quantum weight of the highest mode, from explicit oscillator matrices
T_use = 300.0
x_top = levels[-1] / (1000*KB*T_use)
size = 80
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
momentum = 1j*(lower.T - lower)/np.sqrt(2)
occupation = np.exp(-x_top*np.arange(size))
occupation /= occupation.sum()
phase = np.exp(0.7j*np.arange(size))
moved = phase[:, None]*momentum*phase.conj()[None]
matrix_value = np.real(np.sum(occupation*np.diag(moved @ momentum)))
assert abs(matrix_value - 0.5/np.tanh(x_top/2)*np.cos(0.7)) < 1e-10
quantum_ratio = x_top/2/np.tanh(x_top/2)


def heat(e_mev):
    half = np.maximum(e_mev, 1e-6) / (2000*KB*T_use)
    return (half/np.sinh(half))**2


units = N // 3
cv_md = trapezoid(g_md*heat(energy), energy) / units
cv_dm = heat(levels).sum() / units
assert abs(cv_md/cv_dm - 1) < 2e-3

# Size of neglected wavevectors: 2 x 2 x 2 supercell
large = build_network(2)
large_values = np.linalg.eigvalsh(dynamical_matrix(large))
assert large_values[0] > -1e-9
large_levels = MEV*np.sqrt(np.maximum(large_values[3:], 0))
assert max(np.min(np.abs(large_levels - e)) for e in levels) < 0.01
cv_large = heat(large_levels).sum() / (large.natom//3)

# Size of anharmonicity: centroid of the band above the widest gap
gap = np.argmax(np.diff(levels))
split = 0.5*(levels[gap] + levels[gap+1])
band = energy >= split
wide = 3.0                                     # meV
centroids = []
for column in (0, 2):
    g = density(corr[:, column], wide)[band]
    centroids.append(trapezoid(g*energy[band], energy[band])/trapezoid(g, energy[band]))

# Size of the long-range polar field for a wavevector along c
charge_si, permittivity = 3.4, 2.3             # rough
charges = np.where(np.arange(N) < units, charge_si, -charge_si/2)
polar = np.r_[np.zeros(2*N), charges/root_mass]
coulomb = const.e/const.epsilon_0*1e10         # eV angstrom
D_polar = D + coulomb/(permittivity*np.prod(CELL))*np.outer(polar, polar)
top_polar = MEV*np.sqrt(np.linalg.eigvalsh(D_polar)[-1])

angles = np.degrees(np.arccos(net.c0))
print(f"cell a, c: {CELL[0]:.2f}, {CELL[2]:.2f} angstrom; atoms {N}; vibrations {M}")
print(f"fractional coordinates: Si u {SI_U:.2f}; O {O_XYZ}")
print(f"masses Si, O: {MASS_SI:.2f}, {MASS_O:.2f} u")
print(f"Si-O lengths: {net.r0.min():.3f} to {net.r0.max():.3f} angstrom")
print(f"O-Si-O angles: {angles[net.at_si].min():.1f} to {angles[net.at_si].max():.1f} deg")
print(f"Si-O-Si angle: {angles[~net.at_si].mean():.1f} deg")
print(f"bond stiffness: {K_BOND:.1f} eV/angstrom^2")
print(f"angle stiffness O-Si-O, Si-O-Si: {K_OSIO:.1f}, {K_SIOSI:.1f} eV")
print(f"time step {dt:.1f} fs; run length {steps*dt:.0f} fs; trajectories per T {group}")
print(f"Gaussian width sigma: {sigma:.2f} meV")
print(f"distinct harmonic levels: {len(distinct)}; values in meV:")
for start in range(0, len(distinct), 9):
    print("  " + " ".join(f"{e:.2f}" for e in distinct[start:start+9]))
to_cm = const.e/(1000*const.h*const.c*100)
print(f"highest level: {levels[-1]:.2f} meV = {levels[-1]*to_cm:.0f} cm^-1")
print(f"Verlet shift of highest level: {MEV*(Omega[-1]-omega[-1]):.3f} meV")
for T, dev, r in zip(temperatures[:2], deviation, rms):
    print(f"launch {T:.2f} K: C(t)/C(0) error max {dev:.2e}, rms {r:.2e}")
print(f"ratio of rms errors, 0.04 K to 0.01 K: {rms[1]/rms[0]:.3f}")
print(f"max error at 0.01 K without Verlet correction: {deviation_uncorrected:.3f}")
print(f"density curve: max error / highest peak {curve_error:.2e}")
print(f"area of velocity density: {area:.4f} modes")
print(f"isolated peaks: {len(peak_pairs)}; largest position error {peak_error:.5f} meV")
for found, expected in peak_pairs[:6]:
    print(f"  peak from velocities {found:.4f} meV, from matrix {expected:.4f} meV")
print(f"single run: rms error with own mode energies {rms_own:.4f}")
print(f"single run: rms error with equal mode energies {rms_equal:.4f}")
print(f"heat capacity at {T_use:.0f} K from velocities: {cv_md:.4f} k_B per SiO2")
print(f"heat capacity at {T_use:.0f} K from matrix: {cv_dm:.4f} k_B per SiO2")
print(f"96-atom cell heat capacity: {cv_large:.4f} k_B per SiO2"
      f" = {cv_large*const.R:.2f} J/(mol K)")
print(f"lowest level, 12 and 96 atoms: {levels[0]:.2f}, {large_levels[0]:.2f} meV")
print(f"highest mode at {T_use:.0f} K: quantum/classical weight {quantum_ratio:.3f}")
print(f"hot launch {temperatures[2]:.0f} K: later kinetic temperature {settled_T:.0f} K")
print(f"hot launch: relative total-energy error {energy_error:.2e}")
print(f"highest band starts above {split:.2f} meV; smoothing {wide:.1f} meV")
print(f"band centroid, cold and hot: {centroids[0]:.2f}, {centroids[1]:.2f} meV")
print(f"band centroid shift, hot minus cold: {centroids[1]-centroids[0]:.2f} meV")
print(f"rough Si charge {charge_si:.1f} e, O charge {-charge_si/2:.1f} e,"
      f" permittivity {permittivity:.1f}")
print(f"highest level with polar field along c: {top_polar:.2f} meV")
print("every check passed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 160, in <module>
    assert deviation[0] < 5e-3
           ^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The force field left one collective tilt of nearly rigid SiO4 tetrahedra almost free: it hardly changes any bond length or angle, and a hand estimate puts it near 1 meV. Such a soft mode has large, anharmonic swings, so 0.01 K was not yet in the harmonic limit for that model. Weak springs between neighbouring oxygens of different tetrahedra are added, which changes the model and all its frequencies, and a new test compares the lowest level with and without them. No test is removed, and the launch temperatures and all tolerances are unchanged.

Diff:

```diff
@@ -4,5 +4,6 @@
 kT * sum_k cos(omega_k t), where omega_k^2 are the nonzero eigenvalues of the
 dynamical matrix. Its cosine transform is the vibrational density of states.
-Model: alpha-cristobalite silica, bond and angle springs, fixed periodic cell.
+Model: alpha-cristobalite silica with bond, angle and weak O-O contact springs,
+in a fixed periodic cell.
 Internal units: eV, angstrom, fs; mass in eV fs^2 / angstrom^2.
 Symbols: omega = true harmonic frequency, Omega = frequency of the Verlet motion,
@@ -24,8 +25,10 @@
 O_XYZ = (0.24, 0.10, 0.18)                     # rough fractional coordinates
 K_BOND, K_OSIO, K_SIOSI = 25.0, 6.0, 3.0       # eV/A^2, eV, eV: rough
+K_CONTACT = 0.1                                # eV/A^2, rough
+CONTACT_MIN, CONTACT_MAX = 3.2, 4.1            # angstrom, beyond tetrahedron edges
 
 
 def build_network(reps):
-    """Bond vectors and connectivity of a reps x reps x reps supercell."""
+    """Bonds, angles and contacts of a reps x reps x reps supercell."""
     u = SI_U
     x, y, z = O_XYZ
@@ -57,9 +60,20 @@
     unit = bonds / r0
     at_si = same_si[first, second]
+    # O-O contacts between different tetrahedra, each counted once
+    sep_oo = ox[None, :, None] - ox[:, None, None] + images
+    dist = np.linalg.norm(sep_oo, axis=-1)
+    once = np.triu(np.ones((len(ox), len(ox)), bool), 1)[:, :, None]
+    p, q, k = np.nonzero(once & (dist > CONTACT_MIN) & (dist < CONTACT_MAX))
+    contact_inc = np.zeros((natom, len(p)))
+    contact_inc[len(si) + p, np.arange(len(p))] = -1
+    contact_inc[len(si) + q, np.arange(len(p))] = 1
+    contacts = sep_oo[p, q, k].T.copy()
     return SimpleNamespace(
         natom=natom, bonds=bonds, r0=r0, inc=incidence, inc_t=incidence.T.copy(),
         s1=s1, s2=s2, s1t=s1.T.copy(), s2t=s2.T.copy(), s12t=(s1+s2).T.copy(),
         c0=np.sum(unit[:, first] * unit[:, second], axis=0), at_si=at_si,
-        kang=np.where(at_si, K_OSIO, K_SIOSI),
+        kang=np.where(at_si, K_OSIO, K_SIOSI), kcontact=K_CONTACT,
+        contacts=contacts, far0=np.linalg.norm(contacts, axis=0),
+        cinc=contact_inc, cinc_t=contact_inc.T.copy(),
         mass=np.r_[np.full(len(si), MASS_SI), np.full(len(ox), MASS_O)] * MASS_UNIT)
 
@@ -74,8 +88,13 @@
     stretch, bend = r - net.r0, cosine - net.c0
     p = net.kang * bend
-    energy = 0.5*K_BOND*np.sum(stretch**2, axis=1) + 0.5*np.sum(p*bend, axis=1)
     grad_bond = (K_BOND*stretch)*n + ((p*n2) @ net.s1t + (p*n1) @ net.s2t
                                       - ((p*cosine) @ net.s12t)*n) / r
-    return energy, grad_bond @ net.inc_t
+    far = net.contacts[:, None, :] + disp @ net.cinc
+    length = np.sqrt(far[0]**2 + far[1]**2 + far[2]**2)
+    change = length - net.far0
+    energy = 0.5*(K_BOND*np.sum(stretch**2, axis=1) + np.sum(p*bend, axis=1)
+                  + net.kcontact*np.sum(change**2, axis=1))
+    grad_far = (net.kcontact*change/length) * far
+    return energy, grad_bond @ net.inc_t + grad_far @ net.cinc_t
 
 
@@ -113,4 +132,10 @@
 levels = MEV * omega
 assert levels[0] > 0.5                         # stable, only translations are free
+
+# The contacts stiffen a tilt that bonds and angles leave almost free
+bare = SimpleNamespace(**{**vars(net), 'kcontact': 0.0})
+bare_values = np.linalg.eigvalsh(dynamical_matrix(bare))
+bare_lowest = MEV*np.sqrt(max(bare_values[3], 0))
+assert bare_lowest < 0.5*levels[0]
 
 # Launch directions: orthonormal, free of translation, chosen without using D
@@ -270,5 +295,7 @@
 print(f"O-Si-O angles: {angles[net.at_si].min():.1f} to {angles[net.at_si].max():.1f} deg")
 print(f"Si-O-Si angle: {angles[~net.at_si].mean():.1f} deg")
-print(f"bond stiffness: {K_BOND:.1f} eV/angstrom^2")
+print(f"O-O contacts: {len(net.far0)} per cell,"
+      f" {net.far0.min():.2f} to {net.far0.max():.2f} angstrom")
+print(f"bond, contact stiffness: {K_BOND:.1f}, {K_CONTACT:.2f} eV/angstrom^2")
 print(f"angle stiffness O-Si-O, Si-O-Si: {K_OSIO:.1f}, {K_SIOSI:.1f} eV")
 print(f"time step {dt:.1f} fs; run length {steps*dt:.0f} fs; trajectories per T {group}")
@@ -279,4 +306,5 @@
 to_cm = const.e/(1000*const.h*const.c*100)
 print(f"highest level: {levels[-1]:.2f} meV = {levels[-1]*to_cm:.0f} cm^-1")
+print(f"lowest level without, with contacts: {bare_lowest:.2f}, {levels[0]:.2f} meV")
 print(f"Verlet shift of highest level: {MEV*(Omega[-1]-omega[-1]):.3f} meV")
 for T, dev, r in zip(temperatures[:2], deviation, rms):
```

Output now:

```
cell a, c: 5.00, 6.90 angstrom; atoms 12; vibrations 33
fractional coordinates: Si u 0.30; O (0.24, 0.1, 0.18)
masses Si, O: 28.09, 16.00 u
Si-O lengths: 1.588 to 1.623 angstrom
O-Si-O angles: 109.0 to 111.0 deg
Si-O-Si angle: 146.9 deg
O-O contacts: 24 per cell, 3.72 to 3.97 angstrom
bond, contact stiffness: 25.0, 0.10 eV/angstrom^2
angle stiffness O-Si-O, Si-O-Si: 6.0, 3.0 eV
time step 1.0 fs; run length 6583 fs; trajectories per T 66
Gaussian width sigma: 0.50 meV
distinct harmonic levels: 25; values in meV:
  9.38 16.01 20.80 24.86 32.45 33.61 41.16 45.73 46.13
  50.34 57.41 57.88 58.25 59.99 68.07 86.85 89.21 90.00
  91.35 109.89 125.10 132.77 132.97 133.11 133.52
highest level: 133.52 meV = 1077 cm^-1
lowest level without, with contacts: 0.74, 9.38 meV
Verlet shift of highest level: 0.230 meV
launch 0.01 K: C(t)/C(0) error max 3.26e-05, rms 8.50e-06
launch 0.04 K: C(t)/C(0) error max 1.31e-04, rms 3.40e-05
ratio of rms errors, 0.04 K to 0.01 K: 3.999
max error at 0.01 K without Verlet correction: 0.287
density curve: max error / highest peak 4.10e-03
area of velocity density: 33.0000 modes
isolated peaks: 9; largest position error 0.00002 meV
  peak from velocities 9.3823 meV, from matrix 9.3823 meV
  peak from velocities 16.0086 meV, from matrix 16.0086 meV
  peak from velocities 20.8046 meV, from matrix 20.8046 meV
  peak from velocities 24.8563 meV, from matrix 24.8563 meV
  peak from velocities 41.1617 meV, from matrix 41.1617 meV
  peak from velocities 50.3385 meV, from matrix 50.3385 meV
single run: rms error with own mode energies 0.0005
single run: rms error with equal mode energies 0.1384
heat capacity at 300 K from velocities: 4.7807 k_B per SiO2
heat capacity at 300 K from matrix: 4.7807 k_B per SiO2
96-atom cell heat capacity: 5.4329 k_B per SiO2 = 45.17 J/(mol K)
lowest level, 12 and 96 atoms: 9.38, 7.68 meV
highest mode at 300 K: quantum/classical weight 2.612
hot launch 600 K: later kinetic temperature 299 K
hot launch: relative total-energy error 2.06e-03
highest band starts above 77.46 meV; smoothing 3.0 meV
band centroid, cold and hot: 113.24, 113.14 meV
band centroid shift, hot minus cold: -0.10 meV
rough Si charge 3.4 e, O charge -1.7 e, permittivity 2.3
highest level with polar field along c: 148.22 meV
every check passed
```
